# Why rocksalt GeTe is Raman silent and polar GeTe is not

## The situation

GeTe has a hot phase with, on average, the cubic rocksalt structure, and a polar rhombohedral phase at room temperature. Both have one Ge and one Te atom per primitive cell, and both have optical phonons in which the two sublattices move against each other. Yet in the ideal cubic crystal no optical phonon scatters light in first order, while the polar crystal has an $A_1$ and an $E$ Raman mode.

Apart from any change of volume, which does not affect the symmetry, the polar phase differs from the cubic one in two ways: the cell is stretched along $[111]$, and the Ge sublattice is shifted along $[111]$ relative to the Te sublattice. These changes can be made one at a time.

"Ideal" means static, fully ordered atoms. "First order" means that one phonon is created or absorbed. Light couples as an electric dipole, and the phonon wavevector is taken as zero because light has a long wavelength on the atomic scale. Atomic lengths are in angstroms.

## What first-order scattering needs

Let $\mathbf q$ be the vibrational displacement of Ge minus that of Te. The electronic susceptibility $\chi_{ij}$ (dielectric tensor minus unit tensor) follows the atoms:
$$
\chi_{ij}(\mathbf q)=\chi_{ij}(0)+\sum_k R_{ij,k}\,q_k+\dots,\qquad
R_{ij,k}=\left.\frac{\partial\chi_{ij}}{\partial q_k}\right|_{0}.
$$
As $\mathbf q$ oscillates, the linear term makes the induced polarization oscillate at the light frequency plus or minus the phonon frequency. For incident and scattered polarizations $\mathbf e_i$ and $\mathbf e_s$, the intensity is proportional to $|\mathbf e_s\cdot R_k\cdot\mathbf e_i|^2$. A mode is Raman active if its $R_k$ is not zero.

## Contribution 1: the cubic crystal gives zero

Two atoms have six displacement components. Every symmetry operation of rocksalt can be centred on a Ge atom, and it carries each sublattice into itself. Both displacements therefore transform as ordinary vectors. In the cubic group $O_h$ a vector is the irreducible triplet $T_{1u}$, where $u$ means odd under inversion. Hence
$$
\Gamma_{\rm total}=2T_{1u}=T_{1u}({\rm acoustic})+T_{1u}({\rm optical}).
$$

Inversion about an atom reverses $\mathbf q$. It leaves $\chi_{ij}$ unchanged, because a second-rank tensor acquires two minus signs. Since inversion is a symmetry of the undisplaced crystal,
$$
\chi_{ij}(\mathbf q)=\chi_{ij}(-\mathbf q).
$$
Differentiating at $\mathbf q=0$ gives $R_{ij,k}=-R_{ij,k}$, so $R_{ij,k}=0$.

Mode decomposition says the same. The six components of a symmetric tensor transform like products of two coordinates:

- $x^2+y^2+z^2$ is $A_{1g}$;
- $(x^2-y^2,\;2z^2-x^2-y^2)$ is $E_g$;
- $(yz,zx,xy)$ is $T_{2g}$.

All are even ($g$), so none can be linear in an odd $T_{1u}$ displacement.

**Inversion alone is not enough.** In diamond-structure Ge, inversion about a bond centre swaps the two atoms: $\mathbf u_1\to-\mathbf u_2$ and $\mathbf u_2\to-\mathbf u_1$. Then
$$
\mathbf q=\mathbf u_1-\mathbf u_2\;\to\;-\mathbf u_2+\mathbf u_1=\mathbf q .
$$
This optical mode is even, and symmetry allows it one Raman constant. Rocksalt is silent because each atom sits on an inversion centre, which makes the optical mode odd.

## Contribution 2: the stretch alone also gives zero

Stretching the cubic cell along $[111]$ lowers the group to $D_{3d}$. The triplet splits into $A_{2u}$ (motion along the axis) and $E_u$ (motion across it). The atoms remain on inversion centres, so the parity argument holds unchanged. Rhombohedral shape splits the mode but does not make it Raman active.

## Contribution 3: the polar shift opens the channel

Now shift Ge by $u_0$ along $[111]$ relative to Te. With Ge at the origin and Te at $\boldsymbol\tau$, inversion sends Te to $-\boldsymbol\tau$. This is a Te site only if $2\boldsymbol\tau$ is a lattice vector, which the shift prevents. Six operations remain, forming $C_{3v}$: the identity, two threefold rotations and three mirrors.

A vector has characters $(3,0,1)$ in these classes. For an operation $g$ with rotation matrix $M$, the symmetric-tensor character is $\tfrac12[({\rm tr}\,M)^2+{\rm tr}\,M^2]$, the sum of products $\lambda_i\lambda_j$ of eigenvalues with $i\le j$. This gives $(6,0,2)$. The irreducible characters are $A_1:(1,1,1)$, $A_2:(1,1,-1)$ and $E:(2,-1,0)$. Using $n_\Gamma=\frac16\sum_g\chi_\Gamma(g)\chi(g)$, where these $\chi$ are characters:

- optical modes: $n_{A_1}=(3+3)/6=1$, $n_{A_2}=(3-3)/6=0$, $n_E=6/6=1$;
- symmetric tensor: $n_{A_1}=(6+6)/6=2$, $n_{A_2}=(6-6)/6=0$, $n_E=12/6=2$.

Both optical species now occur in the tensor, each twice, so there are four Raman constants.

To find the tensors, take $z'$ along $[111]$, $x'$ along $[1\bar10]$ and $y'$ along $[11\bar2]$. One mirror reverses $x'$. The $A_1$ tensor must be unchanged by the threefold rotation and the mirror, so it is ${\rm diag}(a,a,b)$.

For $E$, the pair $(x'z',y'z')$ transforms like $(q_{x'},q_{y'})$. So does $(2x'y',\,x'^2-y'^2)$. To see this, put $w=x'+iy'$. A rotation by $120^\circ$ gives $w\to\omega w$ with $\omega^3=1$, and $iw^{*2}=2x'y'+i(x'^2-y'^2)$ acquires $\omega^{-2}=\omega$. The mirror also acts identically on both pairs. Each pair contributes one constant:
$$
R(E_{x'})=\begin{pmatrix}0&-c&d\\-c&0&0\\d&0&0\end{pmatrix},\quad
R(E_{y'})=\begin{pmatrix}-c&0&0\\0&c&d\\0&d&0\end{pmatrix}.
$$

## How the activity grows with the shift

Consider the shift without the stretch, and let $\mathbf u$ be the total relative displacement. Parity removes terms linear in $\mathbf u$, and the cubic rotations and mirrors leave three constants at second order:
$$
\chi_{ii}=\chi_0+Pu_i^2+Q\sum_{k\ne i}u_k^2,\qquad
\chi_{ij}=Su_iu_j\quad(i\ne j).
$$
Put $\mathbf u=\mathbf u_0+\mathbf q$, with each component of $\mathbf u_0$ equal to $s=u_0/\sqrt3$. The terms linear in $\mathbf q$ are
$$
\delta\chi_{ii}=2s\Big(Pq_i+Q\sum_{k\ne i}q_k\Big),\qquad
\delta\chi_{ij}=sS(q_i+q_j).
$$

**$A_1$ mode.** Here $q_i=q/\sqrt3$. Per unit $q$, each diagonal element is $\frac{2u_0}{3}(P+2Q)$ and each off-diagonal element is $\frac{2u_0}{3}S$. Along $[111]$ the eigenvalue is the diagonal plus twice the off-diagonal element. Across it, it is the diagonal minus the off-diagonal element:
$$
b=\tfrac{2u_0}{3}(P+2Q+2S),\qquad a=\tfrac{2u_0}{3}(P+2Q-S).
$$

**$E$ mode.** Take $\mathbf q=q\mathbf e$ with $\mathbf e=(1,1,-2)/\sqrt6$. Its components sum to zero, so per unit $q$ the diagonal elements are $2s(P-Q)e_i$, and the off-diagonal element $ij$ is $-sSe_k$, with $k$ the third index. Acting on the unit vector along $z'$, this matrix gives $\frac{s}{\sqrt3}(2P-2Q+S)\mathbf e$, and therefore
$$
d=\tfrac{u_0}{3}(2P-2Q+S).
$$
Projecting on $\mathbf e$ from both sides gives $c=2s(P-Q)\sum_ie_i^3-6sS\,e_1e_2e_3$. Since $\sum_ie_i^3=-1/\sqrt6$ and $e_1e_2e_3=-1/(3\sqrt6)$,
$$
c=\tfrac{2s}{\sqrt6}(S-P+Q)=\tfrac{\sqrt2\,u_0}{3}(S-P+Q).
$$

The Raman tensor thus starts linearly in $u_0$, and at fixed phonon wavenumber and occupation the intensity starts as $u_0^2$. If the phonons soften as $u_0\to0$, their growing vibration amplitude can offset this decrease. The static shift supplies one odd factor and the phonon the other; their product is even and can modulate $\chi$. Reversing the domain, $u_0\to-u_0$, changes the sign of $R$ but not the intensity.

## Weighing the contributions in a model

The zeros and tensor shapes come from symmetry, but the sizes need an electronic model. Take $p$ orbitals on both atoms, with levels $\pm0.80$ eV, and nearest-neighbour couplings of $2.00$ eV ($\sigma$) and $-0.30$ eV ($\pi$) at $3.00$ Å, scaled as the inverse square of bond length. The three lower bands are filled.

A static field mixes filled states $v$ with empty states $c$. Second-order perturbation theory gives
$$
\chi_{ij}=\frac{4\pi K}{\Omega}\,2\Big\langle\sum_{vc}\frac{2\,{\rm Re}(r^i_{vc}r^{j*}_{vc})}{E_c-E_v}\Big\rangle_{\mathbf k},\qquad K=\frac{e^2}{4\pi\varepsilon_0}.
$$
Here $\Omega$ is the cell volume, the leading 2 counts spin, and $r_{vc}$ is the position matrix element. With the $\pi$ coupling switched off, the cubic crystal separates into chains. With 32 $\mathbf k$ points along each reciprocal lattice vector the formula then gives 39.59, and the converged $\mathbf k$ integral is 39.58. The dipole of finite chains in a field, taken per added atom pair so that end effects cancel, gives 39.58.

The cubic cell edge is 6.00 Å, the shift is $u_0=0.30$ Å, and the stretch factor is 1.03 at fixed volume. The polar crystal then has three bonds of 2.83 Å and three of 3.19 Å per atom. With 20 $\mathbf k$ points along each reciprocal lattice vector, the computed Raman constants, in Å$^{-1}$, are as follows (a finer mesh changes them by less than 1 Å$^{-1}$):

| Structure | $a$ | $b$ | $c$ | $d$ |
|---|---|---|---|---|
| cubic | 0 | 0 | 0 | 0 |
| stretch only | 0 | 0 | 0 | 0 |
| shift only | −37 | −56 | 24 | −45 |
| both | −39 | −60 | 23 | −44 |

The zeros hold numerically to about $10^{-12}$ Å$^{-1}$. The stretch, which gives nothing alone, changes the constants produced by the shift by less than 10%.

On the same mesh, the curvatures at the cubic structure are $P=-461.9$, $Q=-41.4$ and $S=-75.7$ Å$^{-2}$. At $u_0=0.005$ Å the linear law gives $a=-1.563$ Å$^{-1}$, against $-1.562$ Å$^{-1}$ computed directly. At the full shift it gives
$$
a=0.20\,(-461.9-82.8+75.7)=-93.8\ \text{Å}^{-1},
$$
about 2.5 times the shift-only magnitude. Second derivatives are more sensitive to the mesh than the constants in the table: 34 points along each reciprocal lattice vector give $P\approx-454$, $Q\approx-38$ and $S\approx-84$ Å$^{-2}$, hence $a\approx-89$ Å$^{-1}$ and a factor of about 2.4. Even at fixed phonon wavenumber and occupation, the intensity is therefore far from proportional to $u_0^2$ at this shift; higher even powers of $\mathbf u$ in $\chi$ matter.

## Telling the two modes apart

Send light along $[111]$ and collect it backwards, with $\mathbf e_i=(\cos\phi,\sin\phi,0)$. For parallel polarizations the $A_1$ amplitude is $a$, while the two $E$ amplitudes are $-c\sin2\phi$ and $-c\cos2\phi$. For crossed polarizations, $\mathbf e_s=(-\sin\phi,\cos\phi,0)$, they become $0$, $-c\cos2\phi$ and $c\sin2\phi$. Summing squares over the $E$ pair:

- parallel: $A_1$ gives $a^2=1553$ Å$^{-2}$ and $E$ gives $c^2=532$ Å$^{-2}$;
- crossed: $A_1$ gives zero and $E$ again gives $532$ Å$^{-2}$.

This separation needs a domain whose polar axis lies along the beam. In domains polarized along the other $\langle111\rangle$ axes, the $A_1$ mode can also appear in the crossed setting.

In the parallel setting the tensor ratio $E/A_1$ is $532/1553=0.34$. These squares belong to the 20-point mesh; a converged mesh gives about 539 and 1584 Å$^{-2}$, with the same ratio to two digits. The phonon-creating intensity also carries $(n+1)(\nu_L-\nu)^4/\nu$, with $n$ the thermal occupation, $\nu$ the phonon wavenumber and $\nu_L$ that of the light. For rough input wavenumbers of 80 cm$^{-1}$ ($E$) and 120 cm$^{-1}$ ($A_1$), this raises the ratio to 0.71 at 300 K.

## The real material and the limits of the rule

The model's bond lengths and phonon wavenumbers are in the rough range of GeTe, but its 1.6 eV gap is far too wide: the real gap is below 1 eV. Spin-orbit coupling, $s$ orbitals, local fields and excitons are omitted, so the magnitudes are illustrative. Red light at 633 nm (1.96 eV) exceeds even the model gap. With 0.50 eV broadening, it raises the overall size of the Raman tensors to about 2.45 times the static value; this factor depends strongly on the assumed broadening and is about 4.8 for 0.30 eV. A common factor would cancel in the ratio $E/A_1$, but at 0.50 eV broadening $|a|$ grows by about 2.6 and $|c|$ by about 2.8, which moves the tensor ratio from 0.34 to 0.38, so 0.71 is not a prediction for a red-laser spectrum. The cubic zeros survive at this photon energy, since parity does not require transparency.

Rough estimates and remarks on the other idealizations:

- **Finite wavevector.** For backscattering in the polar model it is centred on 0.11 nm$^{-1}$, or 1.3% of the distance to the zone boundary along $[111]$, and absorption spreads it by a similar amount. Amplitudes that parity forbids at zero wavevector can start linearly in the wavevector, whose product with the bond length is only a few hundredths.
- **Absorption.** The model's light intensity decays over 13 nm, so a spectrum samples a thin surface layer, where inversion may be broken locally.
- **Free holes.** GeTe is usually strongly $p$-type. For $5\times10^{20}$ cm$^{-3}$, a mass of 0.3 electron masses and the model's static dielectric constant of about 30, the plasma wavenumber is about 2200 cm$^{-1}$, far above the phonons. The holes can then screen the long-range field of a longitudinal polar phonon, which the tensors above leave out. Such a density also empties states at the top of the valence band (to 0.77 eV below the edge if all holes share one valley, less if they spread over several), whereas the model takes its three lower bands as filled.
- **Heat and disorder.** Hot cubic GeTe does not satisfy the assumption of static, fully ordered atoms. For independent oscillators at 100 cm$^{-1}$ and 750 K, the rms relative displacement along one axis is 0.195 Å, or 65% of $u_0$. Two-phonon scattering is allowed by parity, because a product of two odd displacements is even. A vacancy removes inversion about the atoms around it, and local off-centre shifts remove it about the shifted atoms, even where the average structure is cubic. The motion of these atoms can then scatter light in first order.

Raman signal from hot or disordered cubic GeTe therefore does not contradict the selection rule, which concerns one zone-centre phonon in a crystal whose atoms sit on inversion centres. The numerical output lists further values.

## Computed values

```
cubic cell 6.00 A, polar shift u0 0.30 A
stretch factor 1.03, cell angle 58.05 deg
polar bonds: 3 x 2.833 A, 3 x 3.189 A
half p-level splitting 0.80 eV
pp-sigma 2.00 eV, pp-pi -0.30 eV at 3.00 A
structure: operations, optic parity (0=none), irreps, Raman constants
  rocksalt: 48, -1, 1, 0
  strained, nonpolar: 12, -1, 2, 0
  polar: 6, 0, 2, 4
  diamond: 48, 1, 1, 1
irreps in cubic symmetric tensor: 3
C3v optic modes, counts of A1 A2 E: [1 0 1]
C3v symmetric tensor, counts of A1 A2 E: [2 0 2]
chi, pp-pi=0: states 39.591, chain in field 39.583
cubic chi 40.04, mesh gap 1.60 eV
polar chi: x'x' 29.31, z'z' 27.72
polar mesh gap 1.60 eV
largest |dchi/dq| cubic: 2.5e-12 1/A
largest |dchi/dq| strained nonpolar: 1.8e-12 1/A
polar a, b, c, d (1/A): [-39.41 -60.07  23.07 -43.85]
fine mesh a, b, c, d (1/A): [-39.81 -59.97  23.21 -43.82]
shift without strain a, b, c, d (1/A): [-37.35 -55.55  24.16 -44.96]
reversed domain a, b, c, d (1/A): [ 39.41  60.07 -23.07  43.85]
tensor-shape error 3.4e-05, mesh change 5.0e-03
cubic curvatures P -461.9, Q -41.4, S -75.7 1/A^2
small shift 0.005 A, a, b, c, d (1/A): [-1.5623 -2.3189  0.8124 -1.5274]
  linear law (1/A): [-1.5631 -2.3198  0.8128 -1.5278]
  relative error of linear law 4.0e-04
linear law stretched to full u0 (1/A): [ -93.78 -139.19   48.77  -91.67]
parallel: A1 1553.00, E 532.36 1/A^2
crossed: A1 4.6e-27, E 532.31 1/A^2
rough wavenumbers: A1 120, E 80 1/cm
parallel Stokes E/A1 at 300 K, static tensors: 0.713
laser 633 nm = 1.959 eV, broadening 0.50 eV
Raman tensor norm, laser/static: 2.45
  change of laser tensor with mesh: 6.3e-03
index n 5.63, k 4.00, depth 12.6 nm
light q 0.1118 1/nm, zone boundary 9.07 1/nm
  ratio 0.0123, q x bond 0.0335
holes 5.0e+20 1/cm^3, mass 0.3 m_e
  plasma wavenumber 2221 1/cm
rms q, 120 1/cm, 300 K: 0.104 A
rms q, 100 1/cm, 750 K: 0.195 A
  750 K value / u0: 0.65
```
